# Two-Defect Bridges in Percolation Breakdown of an Ultrathin Oxide: a program that tests the result

```python
# Percolation model of oxide breakdown: expected number of two-defect bridges.
# Result under test, for 3r <= d <= 4r and gap e = 4r - d:
#   N2 = (2 pi/3) A r rho^2 e^3 [1 - e/(8r)],  leading term (2 pi/3) A r rho^2 e^3
# d: oxide thickness, r: defect sphere radius, A: area, rho: defects per volume.
# A defect touches an electrode if its centre is within r of that interface;
# two defects are linked if their centres are closer than 2r.
# Lengths are in nm throughout.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import cKDTree


def leading_pairs(d, r):
    """Leading N2 / (A rho^2)."""
    return 2 * np.pi / 3 * r * (4 * r - d) ** 3


def full_pairs(d, r):
    """Full N2 / (A rho^2) for 3r <= d <= 4r."""
    return leading_pairs(d, r) * (1 - (4 * r - d) / (8 * r))


def grid_pairs(d, r, n=2000):
    """N2 / (A rho^2) from the definition, midpoint sum over both depths."""
    step = r / n
    low = (np.arange(n) + 0.5) * step
    high = d - r + low
    separation = high[None, :] - low[:, None]
    lateral_area = np.pi * np.maximum(0, 4 * r**2 - separation**2)
    return lateral_area.sum() * step**2


def cap_volume(h, r):
    """Cap of height h cut from a ball of radius 2r."""
    return np.pi * h**2 * (6 * r - h) / 3


def shared_integral(d, r):
    """Mean of sum n(n-1) over lower defects, divided by A rho^3."""
    return quad(lambda h: cap_volume(h, r) ** 2, 0, 4 * r - d)[0]


def end_volume(z, r):
    """Part of the ball of radius 2r about depth z lying in 0 < z' < r."""
    def primitive(x):
        return np.pi * (4 * r**2 * x + (z - x) ** 3 / 3)
    return primitive(r) - primitive(max(0.0, z - 2 * r))


def triple_chains(d, r):
    """Three-defect chains N3 / (A rho^3), middle defect touching no electrode."""
    return quad(lambda z: end_volume(z, r) * end_volume(d - z, r),
                r, d - r, points=sorted({d - 2 * r, 2 * r} & set())
                or None)[0]


def sample_defects(rng, side, d, density):
    """Poisson defects in a laterally periodic oxide."""
    number = rng.poisson(density * side**2 * d)
    return rng.random((number, 3)) * np.array([side, side, d])


def make_tree(points, side):
    # The vertical period is far larger than the oxide, so it has no effect.
    return cKDTree(points, boxsize=[side, side, 100.0])


# Example: thin SiO2 gate oxide, rough typical values
d, r, side, rho = 1.6, 0.45, 1.0e4, 1.0e-3
area = side**2
gap = 4 * r - d

# Test 1: closed form against the definition, and its range of validity
for thickness_ratio in (3.0, 3.4, 3.8, 3.95):
    t = thickness_ratio * r
    assert abs(grid_pairs(t, r) / full_pairs(t, r) - 1) < 3e-4
below_range = full_pairs(2.6 * r, r) / grid_pairs(2.6 * r, r)
assert below_range > 1.03
grid_value = grid_pairs(d, r)
assert abs(grid_value / full_pairs(d, r) - 1) < 3e-4

# Test 2: cubic law read from the definition alone
exponent = np.log(grid_pairs(3.9 * r, r) / grid_pairs(3.95 * r, r)) / np.log(2)
assert abs(exponent - 3) < 0.02

# Test 3: random defects at high density, for good counting statistics
rng = np.random.default_rng(12345)
test_density, test_side, samples, triple_samples = 1.0, 400.0, 10, 2
pair_count = shared_count = triple_count = 0
for k in range(samples):
    defects = sample_defects(rng, test_side, d, test_density)
    z = defects[:, 2]
    lower, upper = defects[z < r], defects[z > d - r]
    upper_tree = make_tree(upper, test_side)
    partners = upper_tree.query_ball_point(lower, 2 * r, return_length=True)
    partners = np.asarray(partners, dtype=np.int64)
    pair_count += partners.sum()
    shared_count += (partners * (partners - 1)).sum()
    if k < triple_samples:
        middle = defects[(z >= r) & (z <= d - r)]
        lower_tree = make_tree(lower, test_side)
        n_low = lower_tree.query_ball_point(middle, 2 * r, return_length=True)
        n_up = upper_tree.query_ball_point(middle, 2 * r, return_length=True)
        triple_count += np.dot(np.asarray(n_low, dtype=np.int64),
                               np.asarray(n_up, dtype=np.int64))
sampled_area = samples * test_side**2
pair_ratio = pair_count / (sampled_area * test_density**2 * full_pairs(d, r))
shared_ratio = shared_count / (sampled_area * test_density**3
                               * shared_integral(d, r))
triple_ratio = triple_count / (triple_samples * test_side**2
                               * test_density**3 * triple_chains(d, r))
# Tolerances are about four standard errors of the respective counts.
assert abs(pair_ratio - 1) < 0.045
assert abs(shared_ratio - 1) < 0.25
assert abs(triple_ratio - 1) < 0.03

# Test 4: probability of no two-defect bridge in small sparse samples
small_side, small_density, trials = 200.0, 0.05, 2000
empty = 0
for _ in range(trials):
    defects = sample_defects(rng, small_side, d, small_density)
    z = defects[:, 2]
    low_tree = make_tree(defects[z < r], small_side)
    up_tree = make_tree(defects[z > d - r], small_side)
    empty += low_tree.count_neighbors(up_tree, 2 * r) == 0
small_mean = small_side**2 * small_density**2 * full_pairs(d, r)
empty_fraction = empty / trials
assert abs(empty_fraction - np.exp(-small_mean)) < 4 * 0.5 / np.sqrt(trials)

# Example values
n2_leading = area * rho**2 * leading_pairs(d, r)
n2_full = area * rho**2 * full_pairs(d, r)
excess_variance = 2 * area * rho**3 * shared_integral(d, r)
n3 = area * rho**3 * triple_chains(d, r)
equal_density = full_pairs(d, r) / triple_chains(d, r)
equal_gap = brentq(lambda e: full_pairs(4 * r - e, r)
                   - rho * triple_chains(4 * r - e, r), 0.005, 0.4)

# Neglected effects: thickness spread and uncertainty of the radius
spread = 0.05


def weighted_pairs(x):
    weight = np.exp(-x**2 / 2) / np.sqrt(2 * np.pi)
    return weight * full_pairs(d + spread * x, r)


spread_factor = quad(weighted_pairs, -4, 4)[0] / full_pairs(d, r)
spread_rule = 1 + 3 * (spread / gap) ** 2
assert abs(spread_factor - spread_rule) < 0.02
radius_up = grid_pairs(d, 1.05 * r) / grid_value
radius_down = grid_pairs(d, 0.95 * r) / grid_value

# Neglected effects: atomic graininess and tunnelling (rough material values)
glass_density, molar_mass = 2.2, 60.08  # g/cm3, g/mol
units_per_nm3 = glass_density / molar_mass * const.N_A * 1e-21
unit_spacing = units_per_nm3 ** (-1 / 3)
barrier, mass_ratio = 3.0, 0.4  # eV, electron masses
kappa = np.sqrt(2 * mass_ratio * const.m_e * barrier * const.e) / const.hbar * 1e-9
hop_change = np.exp(2 * kappa * gap)
leak_ratio = area / (np.pi * r**2) * np.exp(-2 * kappa * (d - 2 * r))
lateral_reach = np.sqrt(4 * r**2 - (d - 2 * r) ** 2)

print(f"oxide thickness d = {d:.2f} nm")
print(f"sphere radius r = {r:.2f} nm")
print(f"gap e = 4r - d = {gap:.3f} nm")
print(f"capacitor side = {side:.1e} nm, area A = {area:.1e} nm^2")
print(f"defect density rho = {rho:.1e} nm^-3 = {rho * 1e21:.1e} cm^-3")
print(f"leading pair volume per area = {leading_pairs(d, r):.5e} nm^4")
print(f"full pair volume per area = {full_pairs(d, r):.5e} nm^4")
print(f"same from the definition on a grid = {grid_value:.5e} nm^4")
print(f"N2 leading = {n2_leading:.4f} (number)")
print(f"N2 full = {n2_full:.4f} (number)")
print(f"full / leading = {n2_full / n2_leading:.4f} (ratio)")
print(f"probability of a two-defect bridge = {1 - np.exp(-n2_full):.4f}")
print(f"excess variance from shared defects = {excess_variance:.2e} (number)")
print(f"exponent of e from the grid = {exponent:.4f}")
print(f"closed form / grid at d = 2.6 r = {below_range:.4f} (ratio)")
print(f"random samples: bridges counted = {pair_count}")
print(f"random / formula, pairs = {pair_ratio:.4f} (ratio)")
print(f"random / formula, shared defects = {shared_ratio:.3f} (ratio)")
print(f"random / formula, three-defect chains = {triple_ratio:.4f} (ratio)")
print(f"fraction without a two-defect bridge, random = {empty_fraction:.4f}")
print(f"fraction without a two-defect bridge, exp(-N2) = {np.exp(-small_mean):.4f}")
print(f"three-defect integral = {triple_chains(d, r):.4f} nm^7")
print(f"three-defect integral at d = 4r = {triple_chains(4 * r, r):.4f} nm^7")
print(f"N3 = {n3:.4f} (number), N3/N2 = {n3 / n2_full:.4f} (ratio)")
print(f"density where N3 = N2: {equal_density:.3e} nm^-3")
print(f"gap e where N3 = N2 at the example density: {equal_gap:.4f} nm")
print(f"thickness spread (standard deviation) = {spread:.3f} nm")
print(f"N2 factor from spread = {spread_factor:.4f} (ratio)")
print(f"N2 factor from the rule 1 + 3 (spread/e)^2 = {spread_rule:.4f} (ratio)")
print(f"N2 factor for r larger by 5 percent = {radius_up:.3f} (ratio)")
print(f"N2 factor for r smaller by 5 percent = {radius_down:.3f} (ratio)")
print(f"rough SiO2 glass density = {glass_density:.1f} g/cm^3")
print(f"mean spacing of SiO2 units = {unit_spacing:.3f} nm")
print(f"bridge pair separation: {d - 2 * r:.2f} to {2 * r:.2f} nm")
print(f"largest lateral offset in a bridge = {lateral_reach:.3f} nm")
print(f"rough barrier = {barrier:.1f} eV, mass = {mass_ratio:.1f} m_e")
print(f"tunnelling decay constant kappa = {kappa:.3f} nm^-1")
print(f"hop attenuation change across the window = {hop_change:.2f} (ratio)")
print(f"whole-area direct leak / one non-resonant bridge, crude = {leak_ratio:.1e} (ratio)")
print("no test failed")
```

Printed output:

```
oxide thickness d = 1.60 nm
sphere radius r = 0.45 nm
gap e = 4r - d = 0.200 nm
capacitor side = 1.0e+04 nm, area A = 1.0e+08 nm^2
defect density rho = 1.0e-03 nm^-3 = 1.0e+18 cm^-3
leading pair volume per area = 7.53982e-03 nm^4
full pair volume per area = 7.12094e-03 nm^4
same from the definition on a grid = 7.12094e-03 nm^4
N2 leading = 0.7540 (number)
N2 full = 0.7121 (number)
full / leading = 0.9444 (ratio)
probability of a two-defect bridge = 0.5094
excess variance from shared defects = 9.01e-05 (number)
exponent of e from the grid = 2.9910
closed form / grid at d = 2.6 r = 1.0568 (ratio)
random samples: bridges counted = 11282
random / formula, pairs = 0.9902 (ratio)
random / formula, shared defects = 0.871 (ratio)
random / formula, three-defect chains = 0.9936 (ratio)
fraction without a two-defect bridge, random = 0.4830
fraction without a two-defect bridge, exp(-N2) = 0.4906
three-defect integral = 0.2066 nm^7
three-defect integral at d = 4r = 0.1004 nm^7
N3 = 0.0207 (number), N3/N2 = 0.0290 (ratio)
density where N3 = N2: 3.446e-02 nm^-3
gap e where N3 = N2 at the example density: 0.0514 nm
thickness spread (standard deviation) = 0.050 nm
N2 factor from spread = 1.1755 (ratio)
N2 factor from the rule 1 + 3 (spread/e)^2 = 1.1875 (ratio)
N2 factor for r larger by 5 percent = 3.129 (ratio)
N2 factor for r smaller by 5 percent = 0.162 (ratio)
rough SiO2 glass density = 2.2 g/cm^3
mean spacing of SiO2 units = 0.357 nm
bridge pair separation: 0.70 to 0.90 nm
largest lateral offset in a bridge = 0.566 nm
rough barrier = 3.0 eV, mass = 0.4 m_e
tunnelling decay constant kappa = 5.612 nm^-1
hop attenuation change across the window = 9.44 (ratio)
whole-area direct leak / one non-resonant bridge, crude = 6.1e+04 (ratio)
no test failed
```
